# Does a flat growth curve prove saturation in atomic layer deposition?

**Question**

I want to establish that the precursor half-cycle of an atomic layer deposition process is saturated. Suppose I grow seven films with precursor pulses spaced evenly from 0.5 to 2 s, 200 cycles each, and keep everything else fixed. The thickness error is 0.2 nm per film, so the growth per cycle is known to 0.001 nm, about one per cent. Within that error the growth does not depend on pulse time. Shorter pulses give less growth, and a single saturating exponential fits the whole curve.

May I conclude that every site able to react has reacted? If not, how much could be missing, and what measurement would settle it?

**Answer**

No. A flat curve limits the growth gained between the first and last pulse. By itself it does not limit the growth still missing. For that you need further evidence, such as a limit on how slow the remaining sites can be, the growth of a fully reacted surface, or a direct count of the sites still vacant. A minority that reacts slowly enough is absent from the whole curve, and the plateau then belongs to the majority alone.

**A model with two kinds of site**

Call a site a place on the surface that takes up one metal atom. Full saturation means that every site able to react with the precursor has done so; a site that can never react does not count.

Let a fraction $1-f$ of the sites be fast and a fraction $f$ slow, with $0<f<1$. I assume that:

- reaction is irreversible and first order in vacant sites;
- pressure and temperature are constant during the pulse;
- each reacted site adds the same thickness;
- the co-reactant restores the same population of sites before every pulse;
- slow and fast sites do not exchange.

The rates follow from the number of molecules that strike the surface. In an ideal gas of pressure $P$ the number density is $P/k_BT$. Only molecules moving towards the surface arrive, and each counts in proportion to its normal velocity $v$. With the Maxwell distribution for molecules of mass $m$, the flux is

$$J=\frac{P}{k_BT}\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty v\,e^{-mv^2/2k_BT}\,dv .$$

The integral equals $k_BT/m$, so

$$J=\frac{P}{\sqrt{2\pi m k_BT}} .$$

This holds in atomic units, with $k_BT$ as an energy in hartree, and in any other consistent set.

If there are $N$ sites per unit area, each of area $1/N$, a site is struck $J/N$ times per unit time. With reaction probability $s_j$ per hit, the rate of class $j$ is

$$k_j=s_j\frac{J}{N},\qquad s_2=s_1e^{-D/k_BT}.$$

Here 1 means fast and 2 means slow. The second relation assumes that the classes differ by an extra barrier $D$ and share the same prefactor.

Let $v_j(t)$ now be the vacant sites of class $j$, as a fraction of all sites. Each vacancy disappears at rate $k_j$:

$$\frac{dv_j}{dt}=-k_jv_j,\qquad v_1(0)=1-f,\qquad v_2(0)=f .$$

The solutions are exponentials. Growth is proportional to the sites no longer vacant, so with $G_\infty$ the growth per cycle at full saturation,

$$G(t)=G_\infty\left[1-(1-f)e^{-k_1t}-fe^{-k_2t}\right].$$

**What the window sees and what it misses**

Let the window run from $t_a$ to $t_b$, with length $T=t_b-t_a$, and let the fast sites be full at its start, $k_1t_a\gg1$. The rise across the window is then

$$R=G(t_b)-G(t_a)=G_\infty f\left(e^{-k_2t_a}-e^{-k_2t_b}\right),$$

while the growth missing at its end is

$$M(t_b)=G_\infty-G(t_b)=G_\infty fe^{-k_2t_b}.$$

Taking $e^{-k_2t_b}$ out of the bracket gives $R=G_\infty fe^{-k_2t_b}(e^{k_2T}-1)$. Hence

$$\frac{M(t_b)}{R}=\frac{1}{e^{k_2T}-1}.$$

The slow fraction has cancelled. If $k_2T\gg1$, the ratio is about $e^{-k_2T}$, and a small rise does mean that little is missing. If $k_2T\ll1$, it is about $1/(k_2T)$, which grows without limit as the slow rate falls. The flatness of the curve then reflects how little happens in the time $T$.

This can be turned into a construction for any slow fraction. Let $\delta$ be the tolerated rise as a fraction of $G_\infty$. Since $1-e^{-x}\le x$ for $x\ge0$,

$$\frac{R}{G_\infty}=fe^{-k_2t_a}(1-e^{-k_2T})\le fk_2T .$$

Choose $k_2=\delta/(fT)$, and the rise is at most $\delta$. The same inequality, written $e^{-x}\ge1-x$, gives

$$\frac{M(t_b)}{G_\infty}=fe^{-k_2t_b}\ge f-fk_2t_b=f-\delta\frac{t_b}{T}.$$

If $\delta t_b/T$ is much smaller than $f$, almost the whole slow fraction is still vacant. For sites this slow, with $k_2t_b\ll1$, the flat data restrict only the product $fk_2$, and they leave $f$ itself free.

The height of the plateau does not help unless $G_\infty$ is known independently. As $k_2\to0$, the curve becomes that of a surface with one class of sites and full growth $(1-f)G_\infty$. At $k_2=0$ the two descriptions agree by definition, because those sites cannot react. For any positive $k_2$ they differ at every pulse time after zero, but at the times tried the difference may be too small to measure.

**Numbers for an alumina-like process**

Take rough typical values for growth from trimethylaluminium and water: 473 K, a precursor pressure of 0.01 Torr, four sites per nm² and a fast reaction probability of 0.01 per hit. The slow fraction $f=0.15$ and its extra barrier $D=0.35$ eV are chosen for illustration.

The molecular mass is 72.09 u, which gives a flux of 19 023 molecules per nm² per second. Dividing by four gives 4756 hits per site per second, so

$$k_1=0.01\times4756=47.6\ \mathrm{s^{-1}}.$$

With $k_BT=0.04076$ eV, the slow reaction probability is

$$s_2=0.01\,e^{-0.35/0.04076}=1.865\times10^{-6},$$

and therefore

$$k_2=1.865\times10^{-6}\times4756=0.00887\ \mathrm{s^{-1}}.$$

A film density of 3.0 g/cm³, with two aluminium atoms per Al₂O₃ unit, corresponds to 35.44 aluminium atoms per nm³. Full saturation would thus add $G_\infty=4/35.44=0.1129$ nm per cycle.

For your window, $t_a=0.5$ s and $t_b=2$ s, the model gives

- growth at 0.5 s: 0.09602 nm per cycle;
- growth at 2 s: 0.09624 nm per cycle;
- rise: 0.00022 nm per cycle, or 0.22 of the error;
- missing at 2 s: 0.0166 nm per cycle, or 14.7 per cent of $G_\infty$.

The missing growth is about 75 times the rise. This agrees with the ratio above, since $k_2T=0.0133$ and $1/(e^{0.0133}-1)\approx75$.

The exponential fit does not expose the problem. I fitted $A(1-e^{-kt})$ by least squares to the noise-free two-class curve, at your seven pulse times and at 0.01, 0.02, 0.04, 0.08, 0.15 and 0.3 s. The result is $A=0.0961$ nm per cycle and $k=47.4\ \mathrm{s^{-1}}$. The largest residual is 0.00016 nm per cycle, well below the error of 0.001. The fit reports complete saturation at 2 s, although about 15 per cent of the sites are vacant. It has measured the fast class correctly and has taken it for the whole surface.

**Could better statistics find the slope?**

Let the seven measured values have independent Gaussian errors of standard deviation $\sigma=0.001$ nm per cycle. The absolute level is unknown, so only deviations from the mean carry information. The strength of the signal in them is

$$\lambda=\frac{1}{\sigma^2}\sum_{i=1}^{7}(G_i-\bar G)^2 .$$

Over this short window the rise is nearly linear, so $G_i-\bar G\approx R(i-4)/6$. The squares of $-3,-2,\ldots,3$ sum to 28, and

$$\lambda\approx\frac{28}{36}\left(\frac{R}{\sigma}\right)^2=0.778\times0.223^2=0.039 .$$

The usual test for flatness uses the sum of squared deviations of the data from their mean, divided by $\sigma^2$. Removing the mean leaves six independent Gaussian directions, so this sum follows a chi-square distribution with six degrees of freedom and noncentrality $\lambda$. With the threshold set for a 5 per cent false-alarm rate, it detects the slow sites with probability 5.15 per cent. The test responds almost as if they were not there.

Suppose instead that the shape of the rise is known. Project the data $y_i$ on that shape:

$$z=\frac{\sum_i y_i(G_i-\bar G)}{\sigma\sqrt{\sum_i(G_i-\bar G)^2}} .$$

This variable has unit variance. Its mean is 0 for a flat curve and $\sqrt\lambda$ for the rising one, because $\sum_iG_i(G_i-\bar G)=\sum_i(G_i-\bar G)^2$. The logarithm of the likelihood ratio of the deviations is $\sqrt\lambda\,z-\lambda/2$, which increases with $z$. By the Neyman–Pearson lemma, no other test on the deviations has more power at the same false-alarm rate. With $\Phi$ the cumulative normal distribution, that power is

$$\Phi(\sqrt\lambda-1.645)=0.074 .$$

Even this test finds the slow sites in about 7 per cent of such experiments.

Repeating the set of seven films $n$ times multiplies $\lambda$ by $n$. A power of 80 per cent needs $\sqrt{n\lambda}=1.645+0.842$, which gives about 160 sets. This also supposes that the errors stay independent; a common drift would not average away.

Spreading the pulses is far more effective. With seven films spaced evenly in the logarithm of time from 0.5 to 20 s, and the same error, the power of the flatness test becomes 38 per cent and that of the shape test 77 per cent.

**How long a pulse would settle it?**

Compare one film at $t_a$ with one at a much longer time $t$. The difference of two independent values has standard error $\sqrt2\,\sigma$. Ask for an expected rise of three standard errors, $\Delta=3\sqrt2\,\sigma=0.00424$ nm per cycle:

$$G_\infty f\left(e^{-k_2t_a}-e^{-k_2t}\right)=\Delta .$$

Divide by $G_\infty f$, isolate the exponential that contains $t$, and take the logarithm:

$$t=-\frac{1}{k_2}\ln\left(e^{-k_2t_a}-\frac{\Delta}{G_\infty f}\right).$$

With the numbers above, $t=33$ s. To leave just 1 per cent of all sites vacant takes longer still:

$$fe^{-k_2t}=0.01\quad\Rightarrow\quad t=\frac{\ln(0.15/0.01)}{0.00887\ \mathrm{s^{-1}}}=305\ \mathrm{s}.$$

The formula for $t$ has a solution only if the bracket is positive, that is, if $\Delta<G_\infty fe^{-k_2t_a}$. A smaller slow population cannot produce the required rise at any pulse length, and the error of the growth per cycle must then be reduced, by more cycles, repeated films or a better thickness measurement.

Both rates are proportional to pressure, so in this model the growth depends on the product $Pt$. A higher pressure can replace a longer pulse, as long as the reaction probabilities do not change with pressure and temperature is held fixed.

A rise at long pulses is not yet proof of slow sites. For $k_2t\ll1$ their contribution is $G_\infty f(1-e^{-k_2t})\approx G_\infty fk_2t$, a straight line, and any steady parasitic deposition gives a straight line too. The two separate when $k_2t$ is no longer small: the contribution of slow sites bends over and ends at $G_\infty f$, while steady deposition continues. In the example $1/k_2$ is 113 s, so pulses up to 33 s can show a rise but not its bend.

**When a plateau is sufficient evidence**

A flat curve does bound the missing growth once a lower limit on the rates is available, and the bound is tight if that limit is high enough. This does not require just two classes. Let $\rho(k)$ be the distribution of rates over all sites, normalised to one, with no site slower than $\kappa$. The missing growth is

$$M(t)=G_\infty\int_\kappa^\infty\rho(k)e^{-kt}\,dk .$$

The rise is the amount by which $M$ falls:

$$R=M(t_a)-M(t_b)=G_\infty\int_\kappa^\infty\rho(k)e^{-kt_a}\left(1-e^{-kT}\right)dk .$$

Since $k\ge\kappa$, the last bracket is at least $1-e^{-\kappa T}$ everywhere. Taking this smallest value outside the integral leaves $M(t_a)$, so

$$M(t_a)\le\frac{R}{1-e^{-\kappa T}} .$$

Equality holds if all sites have the rate $\kappa$. If a class slower than $\kappa$ exists, the bound can fail, as it does when the slow class is all that remains vacant.

Now suppose that the films at 0.5 and 2 s show no difference at all. The one-sided 95 per cent upper limit on the true rise is $1.645\sqrt2\,\sigma=0.00233$ nm per cycle. To certify that no more than 0.005 nm per cycle was missing at 0.5 s, you need

$$\kappa\ge-\frac{1}{T}\ln\left(1-\frac{0.00233}{0.005}\right)=0.417\ \mathrm{s^{-1}} .$$

With equal prefactors, this rate corresponds to an extra barrier of

$$k_BT\ln\frac{k_1}{\kappa}=0.04076\ \mathrm{eV}\times\ln\frac{47.56}{0.417}=0.193\ \mathrm{eV}.$$

At 95 per cent confidence, a plateau with no measured difference therefore limits the missing growth at 0.5 s to 0.005 nm per cycle if independent evidence excludes sites with rates below $0.417\ \mathrm{s^{-1}}$. For equal prefactors, this means excluding extra barriers above about 0.19 eV; a smaller prefactor for the slow sites lowers that limit. The sites in the example, at 0.35 eV, lie outside that guarantee. For the same rise limit and the same allowed missing growth, a window ten times longer lowers the required $\kappa$ tenfold. The permitted barrier then grows by $k_BT\ln10$, so the gain in barrier is logarithmic in pulse time.

**How far this carries over to a real reactor**

Growth of roughly 0.1 nm per cycle is typical of this alumina process. The model's plateau of 0.096 nm and its full value of 0.113 nm are both compatible with so rough a figure, so the growth rate alone cannot choose between them. The example does not show that real alumina surfaces have such a slow minority. It also depends on the co-reactant restoring the same mix of sites before every pulse. If unreacted slow sites stayed slow while new ones formed in each cycle, they would accumulate, the growth per cycle would fall over the first cycles, and the numbers above would no longer apply. Pulses of 33 s or more are also far longer than those in your window.

Several neglected effects change the growth in your window very little, if rough energies and times are assumed for them:

- **Repulsion.** Let the barrier of every vacant site rise in proportion to the filled part of the surface, by 0.05 eV at full coverage. Numerical integration of the two classes together leaves about $1\times10^{-5}$ nm per cycle of the fast class unfilled at 0.5 s. With the fast sites full, the slow rate is multiplied by $e^{-0.05\times0.85/0.04076}=0.35$, which hides the slow sites better and makes the long pulses calculated above roughly three times longer. Repulsion this strong would also make the curve at the short pulse times used in the fit depart from a single exponential by more than the error.
- **Desorption.** With a barrier of 1.6 eV and an attempt rate of $10^{13}\ \mathrm{s^{-1}}$, a 5 s purge removes $4.3\times10^{-5}$ nm per cycle. This depends steeply on the assumed barrier: the loss is $5\times10^{-4}$ nm per cycle at 1.5 eV and $1.7\times10^{-3}$, above the error, at 1.45 eV.
- **Gas arrival.** Losing the first 0.05 s of the pulse costs $7.5\times10^{-6}$ nm per cycle at 0.5 s.
- **Temperature.** If surface and gas are both 5 K hotter, at fixed pressure, the slow rate is 8.8 per cent higher, provided the fast reaction probability stays at 0.01. If that probability itself came from a barrier of $k_BT\ln100=0.19$ eV, the slow rate would be 14 per cent higher.

Exchange between sites can matter much more. Suppose that a slow vacancy can turn into a fast one at rate $w$, for instance by transfer of a surface hydrogen atom, with the reverse rate $wf/(1-f)$ that keeps the two populations in balance before the pulse. I solved the coupled rate equations numerically for two thresholds. At $w=0.21\ \mathrm{s^{-1}}$ the rise across your window reaches 0.00424 nm per cycle, three standard errors of a difference. At $w=6.1\ \mathrm{s^{-1}}$ just 1 per cent of the sites are vacant at 0.5 s, and the plateau is close to true saturation.

With an attempt rate of $10^{13}\ \mathrm{s^{-1}}$, these values of $w$ correspond to hopping barriers of 1.28 and 1.15 eV. Exchange could thus reduce the missing share from about 15 per cent to 1 per cent or less. A flat curve speaks against exchange rates somewhat above the first threshold, where the rise would be visible, but by itself it cannot tell much slower exchange from much faster. Short pulses add information. At $w=6.1\ \mathrm{s^{-1}}$ the slow sites fill later than the fast ones, and at the pulse times used in the fit above a single exponential would miss the curve by more than the error. Of the fast exchange rates, only those comparable with $k_1$ or higher would escape both checks.

In practice, I would report the plateau as "no change above the stated error between 0.5 and 2 s". To look for slow sites, add exposures at least ten times longer. Even that may not be enough: in the example, the expected rise from 0.5 to 20 s is only 1.9 standard errors of the difference, and 12.6 per cent of the sites are still vacant at 20 s. If the curve stays flat, state which slow fractions the data exclude at each rate. A claim of saturation also needs independent evidence, for example that no slower sites exist, that few reactive sites remain vacant, or that the plateau agrees with a separately known $G_\infty$. In the example the plateau lies about 15 per cent below $G_\infty$, so a value of $G_\infty$ good to 3 per cent would reveal the gap. Agreement between the two would limit the missing growth only to within their combined error.
